# Intrinsic stacking-fault energy from the axial Ising model: test program

```python
"""Stacking faults from the axial Ising model of close-packed layers.

Result under test (energies per atom, A = area of one atom in a layer):
  gamma*A = 2(E_hcp - E_fcc)               if only J1 is kept,
  gamma*A = E_hcp + 2 E_dhcp - 3 E_fcc     if J1 and J2 are kept.
Spin S_i = +1 for a step A->B->C->A between layers i and i+1, else -1.
E/layer = J0 - sum_n J_n <S_i S_(i+n)> - K <S_i S_(i+1) S_(i+2) S_(i+3)>.
v_n = energy of two layers n apart, aligned minus not aligned.
The formulas are compared with explicit atomic sums and with a
tight-binding electron model. Hartree atomic units are used.
"""
import numpy as np
from scipy import constants as const

FCC, HCP, DHCP = [1], [1, -1], [1, 1, -1, -1]


def estimates(e_fcc, e_hcp, e_dhcp):
    return 2 * (e_hcp - e_fcc), e_hcp + 2 * e_dhcp - 3 * e_fcc


# ---------- geometry, lengths in units of the neighbour distance ----------
a1 = np.array([1.0, 0.0])
a2 = np.array([0.5, np.sqrt(3) / 2])
shift = (a1 + a2) / 3
height = np.sqrt(2 / 3)
grid = np.arange(-17, 18)
plane = np.array([i * a1 + j * a2 for i in grid for j in grid])

# ---------- spin counting for pair couplings of any range ----------
def correlation(spins, n):
    s = np.array(spins)
    return np.mean(s * np.roll(s, -n))


ring = np.ones(40)
ring_fault = ring.copy()
ring_fault[20] = -1
missed_first, missed_second = [], []
for n in range(1, 9):
    # energies produced by J_n = 1 alone
    bulk = [-correlation(s, n) for s in (FCC, HCP, DHCP)]
    fault = -40 * (correlation(ring_fault, n) - correlation(ring, n))
    assert abs(fault - 4) < 1e-12
    first, second = estimates(*bulk)
    if abs(first - fault) > 1e-9:
        missed_first.append(n)
    if abs(second - fault) > 1e-9:
        missed_second.append(n)
assert missed_first == [2, 4, 6, 8]
assert missed_second == [4, 8]

# ---------- model (a): atoms with a damped Friedel pair potential ----------
d = 5.0          # neighbour distance, bohr
k_fermi = 1.0    # 1/bohr
damping = 5.0    # bohr
strength = 1.0   # hartree bohr^3
cutoff = 12.1    # in units of d
max_range = int(cutoff / height)


def potential(r):
    return strength * np.cos(2 * k_fermi * r) * np.exp(-r / damping) / r**3


def layer_sum(n, m):
    """One atom with a whole layer n layers away, displaced by m shifts."""
    xy = plane + m * shift
    r = np.sqrt((xy**2).sum(axis=1) + (n * height)**2)
    r = r[(r > 1e-8) & (r < cutoff)]
    return potential(d * r).sum()


W = np.array([[layer_sum(n, m) for m in range(3)]
              for n in range(max_range + 1)])
assert np.max(np.abs(W[1:, 1] - W[1:, 2])) < 1e-13
v = W[:, 0] - W[:, 1]


def bulk_energy(spins, reach=max_range):
    size = len(spins)
    total = 0.0
    for i in range(size):
        m = 0
        for n in range(1, reach + 1):
            m += spins[(i + n - 1) % size]
            total += W[n, m % 3]
    return W[0, 0] / 2 + total / size


def slab_energy(labels, reach=max_range):
    total = len(labels) * W[0, 0] / 2
    for i in range(len(labels)):
        for j in range(i + 1, min(len(labels), i + reach + 1)):
            total += W[j - i, (labels[j] - labels[i]) % 3]
    return total


# the layer sums must reproduce a plain sum over the cubic fcc lattice
g = np.arange(-18, 19)
x, y, z = np.meshgrid(g, g, g, indexing="ij")
r_cubic = np.sqrt((x**2 + y**2 + z**2)[(x + y + z) % 2 == 0] / 2)
r_cubic = r_cubic[(r_cubic > 0) & (r_cubic < cutoff)]
assert abs(potential(d * r_cubic).sum() / 2 - bulk_energy(FCC)) < 1e-11

# remove one layer from ABCABC... and read off the spins
perfect = [i % 3 for i in range(40)]
faulted = [i % 3 for i in range(41) if i != 20]
steps = np.diff(faulted) % 3
assert np.count_nonzero(steps == 2) == 1 and np.all(steps > 0)


def direct_fault(reach=max_range):
    return slab_energy(faulted, reach) - slab_energy(perfect, reach)


def estimates_at(reach):
    return estimates(*[bulk_energy(s, reach) for s in (FCC, HCP, DHCP)])


# where each formula is exact, and its first error
tol = 1e-12
assert abs(direct_fault(2) - estimates_at(2)[0]) < tol
assert abs(direct_fault(3) - estimates_at(3)[0] + v[3]) < tol
assert abs(direct_fault(3) - estimates_at(3)[1]) < tol
assert abs(direct_fault(4) - estimates_at(4)[1] + 3 * v[4]) < tol
assert min(abs(v[3]), abs(v[4])) > 1e-9   # these errors are not zero

# Ising couplings for layer interactions through fourth neighbours
J1 = v[2] / 2 - v[3] / 2 + 3 * v[4] / 8
J2 = -v[3] / 4 + v[4] / 4
J3 = v[4] / 8
K = -3 * v[4] / 8
J0 = (W[0, 0] / 2 + W[1:5, 1].sum()
      + v[2] / 2 + v[3] / 4 + 3 * v[4] / 8)
rng = np.random.default_rng(4)
for trial in range(30):
    s = rng.choice([-1, 1], size=13)
    four = np.mean(s * np.roll(s, -1) * np.roll(s, -2) * np.roll(s, -3))
    ising = (J0 - J1 * correlation(s, 1) - J2 * correlation(s, 2)
             - J3 * correlation(s, 3) - K * four)
    assert abs(ising - bulk_energy(s, 4)) < tol
assert abs(direct_fault(4) - 4 * (J1 + J2 + J3) - 8 * K) < tol

e_fcc, e_hcp, e_dhcp = [bulk_energy(s) for s in (FCC, HCP, DHCP)]
first_a, second_a = estimates(e_fcc, e_hcp, e_dhcp)
gamma_a = direct_fault()
area = np.sqrt(3) / 2 * d**2
hartree = const.physical_constants["Hartree energy"][0]
bohr = const.physical_constants["Bohr radius"][0]
to_si = hartree / bohr**2

# ---------- model (b): s electrons, hopping to second layers ----------
hop0 = 0.02      # nearest-neighbour hopping strength, hartree
hop_decay = 0.3  # in units of the neighbour distance
hop_cut = 2.05   # in units of the neighbour distance
kT = 0.02        # hartree
mu = 0.0         # hartree, on-site level is zero
mesh = 24
f = np.arange(mesh) / mesh
fractions = np.array([(p, q) for p in f for q in f])
reciprocal = 2 * np.pi * np.linalg.inv(np.array([a1, a2])).T
k_plane = fractions @ reciprocal


def bloch_hopping(n, m):
    xy = plane + m * shift
    r = np.sqrt((xy**2).sum(axis=1) + (n * height)**2)
    keep = (r > 1e-8) & (r < hop_cut)
    amplitude = -hop0 * np.exp(-(r[keep] - 1) / hop_decay)
    return np.exp(1j * k_plane @ xy[keep].T) @ amplitude


T = {(n, m): bloch_hopping(n, m) for n in range(3) for m in range(3)}


def grand_potential(spins):
    """Grand potential per layer, both electron spins included."""
    size = len(spins)
    n_kz = mesh // size
    total = 0.0
    for q in range(n_kz):
        theta = 2 * np.pi * q / (n_kz * size)
        M = np.zeros((len(k_plane), size, size), complex)
        for i in range(size):
            m = 0
            for n in (1, 2):
                m += spins[(i + n - 1) % size]
                M[:, i, (i + n) % size] += (T[n, m % 3]
                                            * np.exp(1j * theta * n))
        H = M + M.conj().transpose(0, 2, 1)
        for i in range(size):
            H[:, i, i] += T[0, 0].real
        levels = np.linalg.eigvalsh(H)
        total -= 2 * kT * np.logaddexp(0, (mu - levels) / kT).sum()
    return total / (len(k_plane) * n_kz * size)


mixed = [1, 1, 1, -1, 1, 1, -1, 1, 1, 1, -1, 1]
reversed_spins = [-s for s in mixed]
symmetry_error = abs(grand_potential(mixed)
                     - grand_potential(reversed_spins))
assert symmetry_error < 1e-11

o_fcc, o_hcp, o_dhcp = [grand_potential(s) for s in (FCC, HCP, DHCP)]
first_b, second_b = estimates(o_fcc, o_hcp, o_dhcp)
gamma_12 = 12 * (grand_potential([-1] + [1] * 11) - o_fcc)
gamma_24 = 24 * (grand_potential([-1] + [1] * 23) - o_fcc)
assert abs(gamma_12 - gamma_24) < 0.01 * abs(gamma_24)

# ---------- output ----------
micro = 1e6


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}f} {unit}")


print("Pair ranges n missed by the J1 formula (n<=8):", missed_first)
print("Pair ranges n missed by the J1,J2 formula (n<=8):", missed_second)
print("(a) damped Friedel pair potential")
show("neighbour distance d", d, "bohr", 1)
show("Fermi wave number k_F", k_fermi, "1/bohr", 1)
show("damping length lambda", damping, "bohr", 1)
show("strength C", strength, "hartree bohr^3", 1)
show("area per atom A", area, "bohr^2")
for n in range(2, 7):
    show(f"v_{n}", micro * v[n], "microhartree")
for name, value in (("J1", J1), ("J2", J2), ("J3", J3), ("K", K)):
    show(f"{name} (layers through 4th)", micro * value, "microhartree")
show("E_fcc", micro * e_fcc, "microhartree/atom")
show("E_hcp - E_fcc", micro * (e_hcp - e_fcc), "microhartree/atom")
show("E_dhcp - E_fcc", micro * (e_dhcp - e_fcc), "microhartree/atom")
show("gamma*A, J1 formula", micro * first_a, "microhartree")
show("gamma*A, J1,J2 formula", micro * second_a, "microhartree")
show("gamma*A, direct", micro * gamma_a, "microhartree")
show("direct minus J1 formula", micro * (gamma_a - first_a),
     "microhartree")
show("direct minus J1,J2 formula", micro * (gamma_a - second_a),
     "microhartree")
show("-3 v_4", -3 * micro * v[4], "microhartree")
show("gamma, direct", micro * gamma_a / area, "microhartree/bohr^2")
show("gamma, direct, SI", gamma_a / area * to_si, "J/m^2", 5)
print("(b) s-band tight-binding model")
show("hopping at distance d", -hop0, "hartree", 3)
show("hopping decay length / d", hop_decay, "(no unit)", 2)
show("hopping cutoff / d", hop_cut, "(no unit)", 2)
show("electronic temperature kT", kT, "hartree", 3)
show("chemical potential", mu, "hartree", 3)
show("Omega_hcp - Omega_fcc", micro * (o_hcp - o_fcc),
     "microhartree/atom")
show("Omega_dhcp - Omega_fcc", micro * (o_dhcp - o_fcc),
     "microhartree/atom")
show("gamma*A, J1 formula", micro * first_b, "microhartree")
show("gamma*A, J1,J2 formula", micro * second_b, "microhartree")
show("gamma*A, direct, 12 layers", micro * gamma_12, "microhartree")
show("gamma*A, direct, 24 layers", micro * gamma_24, "microhartree")
print("PASS")
```

Running it gives:

```
Pair ranges n missed by the J1 formula (n<=8): [2, 4, 6, 8]
Pair ranges n missed by the J1,J2 formula (n<=8): [4, 8]
(a) damped Friedel pair potential
neighbour distance d: 5.0 bohr
Fermi wave number k_F: 1.0 1/bohr
damping length lambda: 5.0 bohr
strength C: 1.0 hartree bohr^3
area per atom A: 21.6506 bohr^2
v_2: 1279.0393 microhartree
v_3: 177.5891 microhartree
v_4: 20.9386 microhartree
v_5: 0.7585 microhartree
v_6: -0.6203 microhartree
J1 (layers through 4th): 558.5770 microhartree
J2 (layers through 4th): -39.1626 microhartree
J3 (layers through 4th): 2.6173 microhartree
K (layers through 4th): -7.8520 microhartree
E_fcc: -14854.4982 microhartree/atom
E_hcp - E_fcc: 1122.3280 microhartree/atom
E_dhcp - E_fcc: 483.1193 microhartree/atom
gamma*A, J1 formula: 2244.6559 microhartree
gamma*A, J1,J2 formula: 2088.5665 microhartree
gamma*A, direct: 2032.3664 microhartree
direct minus J1 formula: -212.2895 microhartree
direct minus J1,J2 formula: -56.2000 microhartree
-3 v_4: -62.8158 microhartree
gamma, direct: 93.8710 microhartree/bohr^2
gamma, direct, SI: 0.14615 J/m^2
(b) s-band tight-binding model
hopping at distance d: -0.020 hartree
hopping decay length / d: 0.30 (no unit)
hopping cutoff / d: 2.05 (no unit)
electronic temperature kT: 0.020 hartree
chemical potential: 0.000 hartree
Omega_hcp - Omega_fcc: 47.5805 microhartree/atom
Omega_dhcp - Omega_fcc: 23.7903 microhartree/atom
gamma*A, J1 formula: 95.1610 microhartree
gamma*A, J1,J2 formula: 95.1611 microhartree
gamma*A, direct, 12 layers: 95.0562 microhartree
gamma*A, direct, 24 layers: 95.0565 microhartree
PASS
```
